# Chemical Potential of One Parabolic Two-Dimensional Subband at Any Temperature

At zero temperature, electrons confined to a plane fill a disc of states. Take one valley, an isotropic mass \(m\), two spin directions and a large area \(A\). Periodic boundary conditions give one wavevector per area \((2\pi)^2/A\) of the \(k\) plane, so a disc of radius \(k_F\) holds the sheet density

\[
n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi}.
\]

In Hartree atomic units, where \(\hbar=1\), the highest filled state lies \(k_F^2/(2m)=\pi n/m\) above the subband edge \(E_0\). The filling energy is proportional to the density: each equal step in energy adds an equal number of states. This property is what makes the problem solvable in closed form at finite temperature.

Now let the subband be an anisotropic parabola,

\[
E=E_0+\frac{k_x^2}{2m_x}+\frac{k_y^2}{2m_y},
\]

and let \(g\) be the product of spin and valley degeneracies. The electrons are non-interacting and in equilibrium, and \(n\) is the density of mobile electrons. It equals the donor density only if every donor gives up one electron and no other charge intervenes.

States below energy \(E\) lie inside an ellipse with semi-axes \(\sqrt{2m_x(E-E_0)}\) and \(\sqrt{2m_y(E-E_0)}\). Its area is \(\pi\) times their product, so the number of states per unit area is

\[
N(E)=\frac{g}{(2\pi)^2}\,2\pi\sqrt{m_xm_y}\,(E-E_0)
=D\,(E-E_0),
\]

\[
D=\frac{g\,m}{2\pi},\qquad m=\sqrt{m_xm_y}.
\]

The density of states \(dN/dE\) is therefore zero below the edge and the constant \(D\) above it. In ordinary units \(D=gm/(2\pi\hbar^2)\). The zero-temperature filling energy is

\[
E_F=\frac{n}{D}.
\]

At temperature \(T\), a state of energy \(E\) is occupied with the Fermi probability. Measure energies from the edge, with \(\varepsilon=E-E_0\) and \(\zeta=\mu-E_0\). Then

\[
n=D\int_0^\infty\frac{d\varepsilon}{e^{(\varepsilon-\zeta)/kT}+1}.
\]

Multiplying numerator and denominator by \(e^{-(\varepsilon-\zeta)/kT}\) turns the integrand into a derivative:

\[
\frac{e^{-(\varepsilon-\zeta)/kT}}{1+e^{-(\varepsilon-\zeta)/kT}}
=-kT\,\frac{d}{d\varepsilon}\ln\!\left[1+e^{-(\varepsilon-\zeta)/kT}\right].
\]

The minus sign cancels the one produced by differentiating the exponential. At the upper limit the logarithm vanishes, and the lower limit enters with a second minus sign, so

\[
n=D\,kT\ln\!\left(1+e^{\zeta/kT}\right).
\]

Dividing by \(D\,kT\), exponentiating, subtracting one and taking the logarithm gives

\[
\boxed{\;\mu=E_0+kT\ln\!\left[e^{n/(D\,kT)}-1\right]\;}
\]

for any \(n>0\) and \(T>0\). The argument of the logarithm is positive because \(n\) is positive.

It is useful to define \(x=n/(D\,kT)=E_F/kT\). Taking the factor \(e^x\) out of the bracket gives a form that avoids huge exponentials at low temperature:

\[
\zeta=E_F+kT\ln(1-e^{-x}).
\]

The logarithm is negative, so at any finite temperature \(\mu\) lies below its zero-temperature value for the same density. The formula also gives the occupation of the subband edge. Since \(e^{\zeta/kT}=e^x-1\),

\[
f(E_0)=\frac{1}{e^{-\zeta/kT}+1}
=\frac{e^x-1}{(e^x-1)+1}=1-e^{-x}.
\]

The same factor controls how the density responds to \(\mu\). Differentiating the density at fixed \(T\) and \(E_0\),

\[
\frac{dn}{d\mu}=D\,\frac{e^{\zeta/kT}}{1+e^{\zeta/kT}}
=D(1-e^{-x})>0.
\]

The density rises steadily with \(\mu\), so the solution is unique. The full density of states \(D\) takes part in the response only when the edge is nearly full.

At fixed density, heating lowers the chemical potential. To see this, differentiate the second form of \(\zeta\) with respect to \(kT\), using \(dx/d(kT)=-x/kT\):

\[
\frac{d\zeta}{d(kT)}=\ln(1-e^{-x})-\frac{x}{e^x-1}<0.
\]

Both terms are negative. The chemical potential crosses the edge when \(e^x-1=1\), that is, at \(x=\ln2\), or

\[
n=D\,kT\ln2.
\]

There the edge is half occupied, as the Fermi function requires when \(\mu=E_0\).

In the degenerate limit \(E_F\gg kT\), the quantity \(e^{-x}\) is small, and expanding the logarithm gives

\[
\zeta=E_F-kT\left(e^{-x}+\frac{e^{-2x}}2+\cdots\right).
\]

The leading term is the filled disc. The corrections are exponentially small, with no series in powers of \(T\). The reason can be read from the numbers of thermally moved electrons. The density of electrons above \(\mu\) is \(D\,kT\ln2\). If the constant density of states continued downwards without end, the density of empty states below \(\mu\) would be the same, and \(\mu\) would not need to move. But the subband stops at \(E_0\), and the empty states that would have lain below it are missing. Their density would have been

\[
D\int_{-\infty}^{0}\left[1-f(\varepsilon)\right]d\varepsilon
=D\,kT\ln(1+e^{-\zeta/kT}),
\]

which is exponentially small when \(\mu\) is far above the edge. The chemical potential falls by just enough to compensate.

In the Boltzmann limit \(E_F\ll kT\), every state is sparsely occupied. Write \(e^x-1=x(1+x/2+x^2/6+\cdots)\) and use \(\ln(1+u)=u-u^2/2+\cdots\). The coefficient of \(x^2\) is \(1/6-1/8=1/24\), so

\[
\zeta=kT\left[\ln x+\frac x2+\frac{x^2}{24}+\cdots\right].
\]

The first term is the classical result

\[
\mu_B=E_0+kT\ln\frac{n}{D\,kT},
\]

in which \(D\,kT\) acts as the number of thermally accessible states per area. The next term, \(kT\,x/2=E_F/2\), is the first effect of the exclusion principle: electrons barred from occupied states need a higher \(\mu\) to reach the same density.

The two limits do not set in equally fast. The degenerate formula errs by less than one per cent of \(kT\) when \(x\) exceeds about 4.6, because \(e^{-4.6}\approx0.01\). The classical formula needs \(x\) below about 0.02 for the same accuracy, because its error starts as \(x/2\).

For numbers, consider an In2O3 channel 3 nm thick, controlled by a gate. Its conduction band has one isotropic valley, which suits the model, and \(g=2\). Rough typical inputs are a mass of 0.2 electron masses and a relative permittivity of 9, which is needed only for the later estimates. The mass and \(g\) give

\[
D=8.35\times10^{13}\ \mathrm{eV^{-1}\,cm^{-2}}.
\]

At 300 K, \(kT=25.852\) meV and \(D\,kT=2.160\times10^{12}\ \mathrm{cm^{-2}}\). The chemical potential meets the edge at \(\ln2\) times this density, \(1.50\times10^{12}\ \mathrm{cm^{-2}}\).

Take \(n=2\times10^{12}\ \mathrm{cm^{-2}}\) at the same temperature. Then \(x=2/2.160=0.926\), and

\[
\zeta=25.852\ \mathrm{meV}\times\ln(e^{0.926}-1)=10.9\ \mathrm{meV}.
\]

The degenerate formula gives 23.9 meV and the classical one \(-2.0\) meV. Each misses by about 13 meV, half of \(kT\), so neither limit will do here. At this fixed density, heating to 400 K brings \(\zeta\) down to 0.1 meV, almost at the edge.

At \(10^{11}\ \mathrm{cm^{-2}}\) and 300 K, \(x=0.046\) and \(\zeta=-78.8\) meV. The classical value is 0.6 meV lower, and this difference is \(E_F/2\), as the expansion predicts. At \(10^{13}\ \mathrm{cm^{-2}}\), \(x=4.63\) and \(\zeta=119.4\) meV, only 0.25 meV below \(E_F\), while the classical formula is about 80 meV too low. Cooling this last channel to 77 K reduces the difference between \(E_F\) and \(\zeta\) to about \(10^{-7}\) meV.

The closed form was tested at these five combinations of density and temperature by adding Fermi occupations over the discrete states of a periodic square of side 400 nm. Both an isotropic mass of 0.2 and the anisotropic pair 0.1 and 0.4, which has the same \(m\), were used. The sums returned the starting densities with a largest relative error of \(1.2\times10^{-10}\). This confirms the mathematics of the ideal subband; whether a real channel resembles one is a separate question.

Consider first the other subbands. For hard walls a distance \(L\) apart, the confinement energies are \(j^2\pi^2/(2mL^2)\) with \(j=1,2,\ldots\), so the first gap is \(3\pi^2/(2mL^2)\), here 0.627 eV. At \(10^{13}\ \mathrm{cm^{-2}}\) the channel charge bends the potential. A self-consistent calculation with hard walls, the gate on one side and all charge in the first subband lowers the gap to 0.613 eV. For parabolic bands the second subband would then hold about \(10^4\ \mathrm{cm^{-2}}\) at 300 K. The nonparabolicity considered next narrows the gap and raises this to the order of \(10^6\ \mathrm{cm^{-2}}\), which is still negligible beside \(10^{13}\ \mathrm{cm^{-2}}\). These values belong to infinitely high walls. Barriers of 2 or 1 eV with the same mass would lower the parabolic gap of the empty film to about 0.42 or 0.35 eV and raise the occupation to the order of \(10^7\) or \(10^8\ \mathrm{cm^{-2}}\), which leaves the conclusion unchanged.

The band is also not quite parabolic. A common model replaces \(E\) by \(E(1+\alpha E)\) in the relation to \(k^2/(2m)\), with \(E\) measured from the bulk band edge. Differentiation shows that the density of states is multiplied by \(1+2\alpha E\). With more states available, a given density needs a lower \(\mu\). For a rough \(\alpha=0.4\ \mathrm{eV^{-1}}\), with the bulk-edge mass held at 0.2, the shifts at 300 K are \(-4\), \(-6\) and \(-21\) meV at \(10^{11}\), \(2\times10^{12}\) and \(10^{13}\ \mathrm{cm^{-2}}\). Each is measured from the subband edge of its own model.

Disorder matters more at low density. Suppose that it spreads the sharp edge into a Gaussian distribution of edges with zero mean and standard deviation \(\sigma\). Averaging the density formula over the edge displacement \(u\) gives

\[
n=D\,kT\left\langle\ln\!\left[1+e^{(\zeta-u)/kT}\right]\right\rangle.
\]

The function \(\ln(1+e^y)\) curves upwards, so its average exceeds its value at the average argument. At fixed \(n\), this disorder therefore lowers \(\mu\). If all occupations are small, the logarithm reduces to its exponential, and the Gaussian average \(\langle e^{-u/kT}\rangle=e^{\sigma^2/[2(kT)^2]}\) gives the shift

\[
\Delta\mu=-\frac{\sigma^2}{2kT}.
\]

If instead \(\mu\) is far above the spread of edges, the function is nearly linear and the shift fades.

A rough width follows from the mobility. With a scattering time \(\tau\) taken from 50 cm²/Vs, \(\hbar/(2\tau)=58\) meV. This is a scale and not a measured width, since the time that limits transport differs in general from the lifetime of a state. With this width held fixed, the computed shifts at 300 K are \(-54\), \(-23\) and \(-2\) meV for the same three densities. At the lowest density the small-occupation formula would give about \(-65\) meV. It overshoots because the product of the Gaussian spread and the Boltzmann factor peaks at \(u=-\sigma^2/kT\approx-130\) meV, close to the computed \(\mu\) at \(-133\) meV. Edge states there are about half occupied, so the occupations are not small.

Interactions add another shift. At zero temperature, exchange lowers an electron at the Fermi circle by an integral over the occupied states of the same spin. In strictly two dimensions, the unscreened Coulomb interaction at wavevector \(q\) is \(2\pi/(\epsilon_r q)\). Seen from a point on the circle, the occupied disc extends a distance \(2k_F\cos\theta\) in the direction \(\theta\) from the inward normal. The factor \(q\) in the area element cancels the \(1/q\) of the interaction, leaving

\[
\Sigma_x=-\frac{1}{2\pi\epsilon_r}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta
=-\frac{2k_F}{\pi\epsilon_r}.
\]

At \(10^{13}\ \mathrm{cm^{-2}}\) this lowers the level at the Fermi circle by 81 meV from its non-interacting position, a shift comparable to \(E_F=120\) meV. Exchange lowers the subband edge even more. Seen from the centre of the disc, the occupied states extend a distance \(k_F\) in every direction, so the same integral gives \(-k_F/\epsilon_r\), or \(-127\) meV. In this estimate the separation \(\mu-E_0\) therefore grows, by about 46 meV, although both levels fall. Screening, correlation, the finite thickness and the different permittivities around the film are all left out. The number shows that interactions matter; it is not a correction to be added to \(\zeta\).

Set beside a real In2O3 transistor channel, the thickness and densities above are plausible, and the material inputs are rough. The gate-insulator field at \(10^{13}\ \mathrm{cm^{-2}}\), for an insulator of permittivity 18 and all field lines ending on the channel charge, is 1.0 MV/cm. That is below the several MV/cm at which good insulators roughly break down. Besides the neglect of interactions, the assumption of clean plane-wave states is under strain. At \(10^{13}\ \mathrm{cm^{-2}}\) the ratio \(E_F\tau/\hbar\) is \(120/(2\times58)\approx1\), and at lower densities with the same mobility it is smaller still. The ideal formula then gives \(\mu-E_0\) only to within tens of meV, which at \(2\times10^{12}\ \mathrm{cm^{-2}}\) and 300 K is more than the value itself. Moreover, \(E_0\) itself moves with the gate voltage, so \(\zeta\) is only part of the change in \(\mu\) measured from a fixed reference.

Delta-doped silicon shows a different limitation. There a thin sheet of donors provides both the electrons and the well that confines them. A bare sheet of \(n\) positive charges per area produces a field on each side, and an electron has the potential energy

\[
V(z)=F|z|,\qquad F=\frac{e^2n}{2\epsilon}.
\]

Here \(\epsilon\) is the full permittivity in ordinary units. Let \(m_z\) be the mass for motion across the sheet. The kinetic energy on a length \(\ell\) is of order \(\hbar^2/(2m_z\ell^2)\) and the potential energy of order \(F\ell\). Equating them gives \(\ell=[\hbar^2/(2m_zF)]^{1/3}\), and the levels are pure numbers times

\[
F\ell=\left(\frac{\hbar^2F^2}{2m_z}\right)^{1/3}\propto n^{2/3}m_z^{-1/3}.
\]

For a sheet normal to a cubic axis, two of silicon's six valleys have the heavy mass, roughly 0.92, across the sheet. They form the lowest ladder of levels. The other four have the light mass, roughly 0.19, across the sheet and start higher. The lower pair has in-plane mass 0.19 and \(g=4\), if the splitting between the two valleys is ignored.

At \(n=10^{14}\ \mathrm{cm^{-2}}\), a density typical of heavily doped layers, placing all electrons in this one subband would need \(n/D=0.630\) eV. The offset to the second ladder is only 0.205 eV in the bare potential with relative permittivity 11.7. One subband cannot hold the electrons. The offset itself is only indicative: at this density \(\ell\) for the heavy mass is about 0.4 nm, less than a lattice constant, where the effective-mass description is at its limit. Because the filling energy scales as \(n\) and the offset as \(n^{2/3}\), their ratio scales as \(n^{1/3}\), and the two are equal at

\[
n_c=10^{14}\ \mathrm{cm^{-2}}\left(\frac{0.205}{0.630}\right)^3
\approx3.5\times10^{12}\ \mathrm{cm^{-2}}.
\]

This is a zero-temperature estimate. The electrons' own charge is omitted. It screens the donor sheet and makes the well shallower. In a purely electrostatic (Hartree) treatment this lowers \(n_c\) by more than a factor of ten. At such low densities, however, exchange exceeds the filling energy and undoes much of the reduction, so the size of the change depends on how interactions are treated. The value above is therefore a property of the bare potential and not a usable limit for a real neutral layer. Disorder is omitted too, and at such low donor densities it may localize the electrons.

When several subbands are occupied, their densities add:

\[
n=\sum_i D_i\,kT\ln\!\left[1+e^{(\mu-E_i)/kT}\right].
\]

For given edges \(E_i\), this generally has to be solved numerically for \(\mu\). Two subbands with the same \(D\) are an exception. Let \(y=e^{(\mu-E_1)/kT}\) and \(r=e^{-(E_2-E_1)/kT}\). The sum of logarithms becomes the logarithm of a product, so with \(x=n/(D\,kT)\) as before,

\[
(1+y)(1+ry)=e^x.
\]

Expanding gives \(ry^2+(1+r)y+1-e^x=0\). The discriminant is \((1+r)^2-4r(1-e^x)=(1-r)^2+4re^x\), and the positive root is

\[
y=\frac{-(1+r)+\sqrt{(1-r)^2+4re^x}}{2r}.
\]

If the second subband is far above the first, \(r\to0\). The square root then becomes \(1-r+2re^x\) to first order in \(r\), and \(y\to e^x-1\), the one-subband result. If the edges coincide, \(r=1\) and \(y=e^{x/2}-1\): the same formula with the density of states doubled. At fixed \(x\), the first-order expansion requires \(re^x\ll1\), which means that \(E_2\) must lie several \(kT\) above \(E_1+E_F\). That is the condition for using the one-subband formula when the two densities of states are equal. The numerical output below lists the values for the channel and the silicon estimate.

## Table of computed values

```
IN2O3 CHANNEL (rough typical inputs)
mass = 0.2 m_e; spin*valley degeneracy = 2
thickness = 3.0 nm; relative permittivity = 9.0
mobility = 50.0 cm2/Vs; nonparabolicity = 0.4 1/eV
density of states D = 8.3546e+13 1/(eV cm2)
kT at 300 K = 25.852 meV
D kT at 300 K = 2.1598e+12 cm^-2
density with mu=E0 at 300 K = 1.4971e+12 cm^-2
CHEMICAL POTENTIAL from E0 (energies in meV)
n = 1e+11 cm^-2, T = 300 K: x = 0.0463
  mu-E0 = -78.833; EF = 1.197; Boltzmann = -79.433
  EF-mu = 8.003e+01; mu-Boltzmann = 6.008e-01
  edge occupation = 0.04524
n = 2e+12 cm^-2, T = 300 K: x = 0.9260
  mu-E0 = 10.899; EF = 23.939; Boltzmann = -1.988
  EF-mu = 1.304e+01; mu-Boltzmann = 1.289e+01
  edge occupation = 0.60386
n = 1e+13 cm^-2, T = 300 K: x = 4.6300
  mu-E0 = 119.441; EF = 119.694; Boltzmann = 39.620
  EF-mu = 2.534e-01; mu-Boltzmann = 7.982e+01
  edge occupation = 0.99024
n = 1e+13 cm^-2, T = 77 K: x = 18.0389
  mu-E0 = 119.694; EF = 119.694; Boltzmann = 19.193
  EF-mu = 9.720e-08; mu-Boltzmann = 1.005e+02
  edge occupation = 1.00000
n = 2e+12 cm^-2, T = 400 K: x = 0.6945
  mu-E0 = 0.093; EF = 23.939; Boltzmann = -12.566
  EF-mu = 2.385e+01; mu-Boltzmann = 1.266e+01
  edge occupation = 0.50067
TESTED LIMITS
largest relative error of k sums = 1.2e-10
Boltzmann x^2 coefficient = 0.041663 (1/24 = 0.041667)
(EF-mu)/(kT exp(-x)) at x=8, 12 = 1.00017, 1.00000
NEGLECTED EFFECTS at 300 K
disorder width hbar/(2 tau) = 57.9 meV
n = 1e+11 cm^-2: mu shift, nonparabolic = -4.3 meV
  mu shift, disorder = -54.0 meV
n = 2e+12 cm^-2: mu shift, nonparabolic = -6.4 meV
  mu shift, disorder = -22.8 meV
n = 1e+13 cm^-2: mu shift, nonparabolic = -20.5 meV
  mu shift, disorder = -1.6 meV
At n = 1e13 cm^-2:
subband gap, empty film = 0.627 eV; with charge = 0.613 eV
second-subband density = 1.09e+04 cm^-2
unscreened exchange shift at T=0 = -80.7 meV
gate-insulator field (permittivity 18) = 1.01 MV/cm
SILICON DELTA LAYER, bare sheet potential, T=0
masses 0.19, 0.92 m_e; permittivity 11.7; degeneracy 4
one-subband density limit = 3.47e+12 cm^-2
at 1e14 cm^-2: n/D = 0.630 eV; ladder offset = 0.205 eV
```
